# Appendix. The Dadda height sequence for compressor trees

## A.1 Premises and statement

A *bit matrix* is a finite collection of bits arranged in columns $i=0,1,2,\dots$, a bit in column $i$ having weight $2^i$. Its value is the weighted sum of its bits. The *height* $h_i$ is the number of bits in column $i$; heights count wires, whatever logic values these carry. A matrix with no height above 2 is said to have two rows, because its bits can be arranged as two binary numbers whose sum is the value of the matrix.

A 3:2 counter, or full adder, takes three bits $b_1,b_2,b_3$ from one column. It returns their parity $s$ as the sum bit and their majority $\kappa$ as the carry bit. With $\sigma=b_1b_2+b_2b_3+b_3b_1$, these are $s=b_1+b_2+b_3-2\sigma+4b_1b_2b_3$ and $\kappa=\sigma-2b_1b_2b_3$, so that

$$b_1+b_2+b_3=s+2\kappa. \tag{1}$$

The sum bit stays in its column and the carry goes to the next higher one. By (1), the value of the matrix is unchanged. A half adder is the same counter with one input tied to zero: it takes two bits and returns two.

A reduction is subject to three premises.

1. It proceeds in levels. In one level each bit enters one full adder, enters one half adder, or passes unchanged.
2. The counters of a level take their inputs from the matrix present at the start of that level. Their outputs become available to the next level.
3. No bit is discarded, and columns are added at the upper end as the carries require.

The Dadda sequence is defined by

$$d_0=2,\qquad d_{j+1}=\left\lfloor \frac{3d_j}{2}\right\rfloor , \tag{2}$$

where $\lfloor\cdot\rfloor$ rounds down and $\lceil\cdot\rceil$ will denote rounding up. Since $d_{j+1}-d_j=\lfloor d_j/2\rfloor\ge1$, the sequence increases strictly. Its first terms are as follows.

| $j$ | 0 | 1 | 2 | 3 | 4 | 5 | 6 | 7 | 8 | 9 |
|---|---|---|---|---|---|---|---|---|---|---|
| $d_j$ | 2 | 3 | 4 | 6 | 9 | 13 | 19 | 28 | 42 | 63 |

**Theorem.** Under premises 1–3, $d_j$ is the greatest integer $N$ such that every bit matrix with no height above $N$ can be reduced to two rows in $j$ levels.

The theorem concerns all matrices of a given greatest height, and a particular matrix may need fewer levels. An isolated column of nine bits becomes two columns of heights $(3,3)$ in one level and three columns of heights $(1,2,1)$ in a second, although $9>d_2$.

## A.2 The balance of one level

Let a level place $f_i$ full adders and $a_i$ half adders in column $i$ and pass $u_i$ bits unchanged. These are non-negative integers, and premises 1 and 2 require

$$h_i=3f_i+2a_i+u_i . \tag{3}$$

The column sends $c_i=f_i+a_i$ carries upward, and we set $c_{-1}=0$. Each full adder replaces three bits of the column by one, and each half adder replaces two by one. The counters therefore remove $x_i=2f_i+a_i$ bits from the column, and its height after the level is

$$h_i'=h_i-x_i+c_{i-1}. \tag{4}$$

The definitions give $2c_i-x_i=a_i$, and (3) gives $3(h_i-x_i)-h_i=a_i+2u_i$. Both right-hand sides are non-negative, so

$$x_i\le 2c_i,\qquad h_i-x_i\ge \frac{h_i}{3}. \tag{5}$$

Thus a counter removes at most two bits from its column, and a column retains at least a third of its bits in one level.

## A.3 Height $d_j$ can be reduced in $j$ levels

Let $d\ge2$ be an integer target, and suppose that no height exceeds $\lfloor 3d/2\rfloor$. We construct one level after which no height exceeds $d$. The columns are treated in the order $i=0,1,2,\dots$, and each receives the counters that remove its excess over the target, incoming carries included:

$$x_i=\max(0,\;h_i+c_{i-1}-d),\qquad f_i=\left\lfloor \frac{x_i}{2}\right\rfloor,\qquad a_i=x_i-2f_i . \tag{6}$$

This choice has $2f_i+a_i=x_i$ and $c_i=\lceil x_i/2\rceil$. By (4), the new height is $h_i'=\min(d,\,h_i+c_{i-1})$, which meets the target. It remains to show that each column holds enough bits to feed its counters.

First, $c_i\le\lfloor d/2\rfloor$ for all $i$. This is true of $c_{-1}=0$. If it is true of $c_{i-1}$, then $\lfloor 3d/2\rfloor=d+\lfloor d/2\rfloor$ gives

$$x_i\le \left\lfloor \frac{3d}{2}\right\rfloor+\left\lfloor \frac d2\right\rfloor-d=2\left\lfloor \frac d2\right\rfloor ,$$

and hence $c_i=\lceil x_i/2\rceil\le\lfloor d/2\rfloor$, which completes the induction.

Second, a column with $x_i=0$ has no counters to feed, while a column with $x_i>0$ needs

$$3f_i+2a_i=x_i+c_i=h_i+(c_{i-1}+c_i-d)\le h_i$$

input bits, because $c_{i-1}+c_i\le 2\lfloor d/2\rfloor\le d$. Equation (3) is therefore satisfied with $u_i\ge0$, and no counter needs a carry produced in its own level. The construction ends at the first column above the highest occupied one, where $h_i=0$ and $c_{i-1}<d$ give $x_i=0$.

Now take any matrix with no height above $d_j$. By (2), the construction applies successively with the targets $d_{j-1},d_{j-2},\dots,d_0$. After these $j$ levels the matrix has two rows.

## A.4 Height $d_j+1$ cannot be guaranteed in $j$ levels

### Bounds obeyed by any reduction

Suppose that some placement of counters, not necessarily (6), reduces a matrix to two rows in $j$ levels. Let $h_i(t)$ be the heights after $t$ levels, and let $c_i(t)$ and $x_i(t)$ refer to the level that acts on them. Define

$$U_i(t)=\sum_{t'=t}^{j-1}c_i(t'),\qquad P_i(t)=h_i(t)+U_{i-1}(t),$$

with $U_{-1}(t)=0$ and $U_i(j)=0$. Here $U_i(t)$ counts the counters still to act in column $i$, and $P_i(t)$ counts the bits present in that column together with the carries still to arrive. At the end, $P_i(j)=h_i(j)\le2$.

Equation (4) and $U_{i-1}(t)=c_{i-1}(t)+U_{i-1}(t+1)$ give

$$P_i(t+1)=P_i(t)-x_i(t). \tag{7}$$

Summing (7) over the remaining levels and using the first inequality of (5) yields $P_i(t)-2\le 2U_i(t)$. Since $U_i(t)$ is an integer,

$$U_i(t)\ge\left\lceil \frac{P_i(t)}{2}\right\rceil-1 . \tag{8}$$

At $t=0$, inserting (8) for column $i-1$ into the definition of $P_i$ gives

$$P_0(0)=h_0(0),\qquad P_i(0)\ge h_i(0)+\left\lceil \frac{P_{i-1}(0)}{2}\right\rceil-1\quad(i\ge1). \tag{9}$$

For the step from $t$ to $t+1$, equation (7) and the second inequality of (5) give

$$P_i(t+1)=h_i(t)-x_i(t)+U_{i-1}(t)\ge\frac{h_i(t)}{3}+U_{i-1}(t)=\frac{P_i(t)+2U_{i-1}(t)}{3}.$$

We insert (8) and round up, the left-hand side being an integer. For $i\ge1$,

$$P_i(t+1)\ge\left\lceil \frac{P_i(t)+2\lceil P_{i-1}(t)/2\rceil-2}{3}\right\rceil . \tag{10}$$

The right-hand sides of (9) and (10) are non-decreasing in each $P$ they contain. Lower bounds may therefore be substituted for these quantities.

### Application to a rectangular matrix

Take $N\ge3$ full rows occupying columns $0$ to $i_0+j$, where $i_0=\lceil\log_2N\rceil$, and suppose that this matrix is reduced to two rows in $j$ levels. Put $\delta_i=2N-2-P_i(0)$. Then $\delta_0=N-2$, and (9) gives $P_i(0)\ge N-1+P_{i-1}(0)/2$, which is $\delta_i\le\delta_{i-1}/2$. Hence $\delta_i\le(N-2)/2^i$, and

$$P_i(0)\ge 2N-3\qquad (i_0\le i\le i_0+j).$$

Define $m_0=N$ and $m_{t+1}=\lceil 2m_t/3\rceil$. We show by induction on $t$ that

$$P_i(t)\ge 2m_t-3\qquad (i_0+t\le i\le i_0+j). \tag{11}$$

The case $t=0$ has just been proved. If (11) holds at $t$ and $i_0+t+1\le i\le i_0+j$, it covers both columns $i$ and $i-1$. Since $\lceil(2m_t-3)/2\rceil=m_t-1$, inequality (10) becomes $P_i(t+1)\ge\lceil(4m_t-7)/3\rceil$. The three residues of $m_t$ modulo 3 give, with $k$ an integer:

| $m_t$ | $m_{t+1}$ | $\lceil(4m_t-7)/3\rceil$ | $2m_{t+1}-3$ |
|---|---|---|---|
| $3k$ | $2k$ | $4k-2$ | $4k-3$ |
| $3k+1$ | $2k+1$ | $4k-1$ | $4k-1$ |
| $3k+2$ | $2k+2$ | $4k+1$ | $4k+1$ |

In each case the third entry is at least the fourth, which proves (11) at $t+1$.

At $t=j$ and $i=i_0+j$, inequality (11) reads $2\ge P_i(j)\ge 2m_j-3$. The integer $m_j$ is thus at most $2=d_0$. For integers $m$ and $d$,

$$\left\lceil \frac{2m}{3}\right\rceil\le d\iff \frac{2m}{3}\le d\iff m\le\left\lfloor \frac{3d}{2}\right\rfloor .$$

Applied repeatedly, this equivalence turns $m_j\le d_0$ into $m_{j-1}\le d_1$, then $m_{j-2}\le d_2$, and finally $N=m_0\le d_j$. The rectangular matrix with $N=d_j+1$ rows therefore cannot be reduced in $j$ levels. Together with Section A.3, this proves the theorem.

## A.5 Growth of the number of levels

By the theorem, the least number of levels that suffices for every matrix of $N$ rows is

$$L(N)=\min\{\,j: d_j\ge N\,\}. \tag{12}$$

Let $\varepsilon_j$ be 0 for even $d_j$ and 1 for odd $d_j$, so that (2) reads $d_{j+1}=\tfrac32d_j-\tfrac12\varepsilon_j$. Multiplication by $(2/3)^{j+1}$ gives

$$\left(\tfrac23\right)^{j+1}d_{j+1}=\left(\tfrac23\right)^{j}d_j-\tfrac13\left(\tfrac23\right)^{j}\varepsilon_j ,$$

and summation from $d_0=2$ gives

$$d_j=\left(\tfrac32\right)^j\left[2-\tfrac13\sum_{n=0}^{j-1}\varepsilon_n\left(\tfrac23\right)^n\right]. \tag{13}$$

The series is dominated by $\sum_{n\ge0}(2/3)^n=3$, so the bracket converges to a constant $K$ as $j\to\infty$. Subtracting $K(3/2)^j$ from (13) leaves the tail of the series,

$$d_j-K\left(\tfrac32\right)^j=\tfrac13\sum_{n=0}^{\infty}\varepsilon_{j+n}\left(\tfrac23\right)^n ,$$

which lies between 0 and 1. Consequently

$$(d_j-1)\left(\tfrac23\right)^j\le K\le d_j\left(\tfrac23\right)^j . \tag{14}$$

With $j=9$, this places $K$ between 1.61 and 1.64; in particular $K>4/3$.

For $N\ge3$, definition (12) with $L=L(N)$ means $d_{L-1}<N\le d_L$. Equation (13) gives $N\le d_L\le2(3/2)^L$. The upper bound in (14) gives

$$N>d_{L-1}\ge K\left(\tfrac32\right)^{L-1}>\tfrac43\left(\tfrac32\right)^{L-1}=2\left(\tfrac32\right)^{L-2}.$$

Taking logarithms of both results,

$$\log_{3/2}\frac N2\;\le\;L(N)\;<\;\log_{3/2}\frac N2+2 . \tag{15}$$

The number of levels thus grows as $\log_{3/2}(N/2)$, and the ratio of the two tends to 1 as $N\to\infty$. The integer itself is found from (12), because rounding the logarithm up can fall short: for $N=$ 10 the logarithm is 3.97, whereas (12) gives 5 levels.

## A.6 Illustration: the 8 by 8 unsigned multiplier

Let the operands be $A=\sum_p\alpha_p2^p$ and $B=\sum_q\beta_q2^q$, each with $N=$ 8 bits indexed from 0. Their product is

$$AB=\sum_{p=0}^{N-1}\sum_{q=0}^{N-1}\alpha_p\beta_q\,2^{p+q},$$

the value of a bit matrix of $N$ rows whose entries are the logical ANDs $\alpha_p\beta_q$. Counting the pairs with $p+q=i$ gives

$$h_i(0)=\min(i+1,\;2N-1-i),\qquad 0\le i\le 2N-2 .$$

The matrix holds 64 bits, and its greatest height is 8. This lies between $d_3=$ 6 and $d_4=$ 9, so (12) gives 4 levels. The logarithm in (15) is 3.42, consistent with both bounds.

In the first level the target is $d_3$. Rule (6) gives the excesses 1, 3, 3 and 2 in columns 6, 7, 8 and 9, and zero elsewhere. Applying (4) and (6) to all four levels gives the following schedule.

| Level | Target | Heights after the level, $i=0,\dots,14$ | Full adders | Half adders |
|---|---|---|---|---|
| start | – | 1, 2, 3, 4, 5, 6, 7, 8, 7, 6, 5, 4, 3, 2, 1 | – | – |
| 1 | 6 | 1, 2, 3, 4, 5, 6, 6, 6, 6, 6, 6, 4, 3, 2, 1 | 3 | 3 |
| 2 | 4 | 1, 2, 3, 4, 4, 4, 4, 4, 4, 4, 4, 4, 4, 2, 1 | 12 | 2 |
| 3 | 3 | 1, 2, 3, 3, 3, 3, 3, 3, 3, 3, 3, 3, 3, 3, 1 | 9 | 1 |
| 4 | 2 | 1, 2, 2, 2, 2, 2, 2, 2, 2, 2, 2, 2, 2, 2, 2 | 11 | 1 |

The tree uses 35 full adders and 7 half adders. A full adder lowers the total number of bits by one and a half adder leaves it unchanged, so 29 bits remain, which is the sum of the last row. The single bit in column 0 is the lowest product bit. A carry-propagate adder across the 14 columns of height two supplies the other product bits, its carry-out being the highest.

This matrix is not rectangular, so its least depth has to be established from (9) and (10) directly. Suppose that three levels were enough; this includes shorter reductions, which can be padded with levels containing no counters. Inequality (9), iterated from column 0, bounds $P_5(0)$, $P_6(0)$, $P_7(0)$ and $P_8(0)$ from below by 9, 11, 13 and 13. Inequality (10) then bounds $P_6(1)$, $P_7(1)$ and $P_8(1)$ by 7, 8 and 9, and next $P_7(2)$ and $P_8(2)$ by 5 and 5. One more application gives $h_8(3)=P_8(3)\ge$ 3, contradicting $h_8(3)\le2$. Under premises 1–3, the least number of levels for the 8 by 8 unsigned multiplier is therefore 4, and the tabulated schedule attains it.